# The s Fraction of a Dangling Hybrid at an Interface Silicon Atom: a program that tests the result

```python
"""
Result under test: a silicon atom with three equivalent backbonds, mutual
angle A, and one dangling hybrid has dangling s fraction
    f(A) = (1 + 2 cos A) / (1 - cos A),   90 deg <= A <= 120 deg,
when its four real sp hybrids are orthonormal and follow the bonds.
Symbols: b = s fraction of each bond hybrid; h = height of the atom above
the plane of its three neighbours; R = distance of neighbours from the axis.
Independent road: overlaps by quadrature on the sphere, root search for b,
and the null vector of the bond-hybrid coefficients.
A Hartree-Fock cluster then sizes what the hybrid model leaves out.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from pyscf import gto, scf, lo
from pyscf.lo import iao


def dangling_fraction(cos_angle):
    return (1 + 2 * cos_angle) / (1 - cos_angle)


def backbonds(height, radius):
    """Unit vectors from the atom to its three neighbours."""
    phi = 2 * np.pi * np.arange(3) / 3
    vectors = np.array([radius * np.cos(phi), radius * np.sin(phi),
                        -height * np.ones(3)]).T
    return vectors / np.linalg.norm(vectors, axis=1)[:, None]


# Quadrature on the unit sphere, exact for the low polynomials used here
z_nodes, z_weights = np.polynomial.legendre.leggauss(8)
phi_nodes = 2 * np.pi * np.arange(16) / 16
zz, pp = np.meshgrid(z_nodes, phi_nodes, indexing="ij")
rho = np.sqrt(1 - zz**2)
sphere = np.array([rho * np.cos(pp), rho * np.sin(pp), zz]).reshape(3, -1)
sphere_weights = np.repeat(z_weights, 16) * 2 * np.pi / 16


def hybrid_values(s_fraction, direction):
    s_part = np.sqrt(1 / (4 * np.pi))
    p_part = np.sqrt(3 / (4 * np.pi)) * (direction @ sphere)
    return np.sqrt(s_fraction) * s_part + np.sqrt(1 - s_fraction) * p_part


def overlap(s_fraction, n1, n2):
    return np.sum(sphere_weights * hybrid_values(s_fraction, n1)
                  * hybrid_values(s_fraction, n2))


def null_hybrid(coefficients):
    """Normalized (s, px, py, pz) vector orthogonal to three hybrids."""
    vector = np.linalg.svd(coefficients)[2][-1]
    return vector if vector[0] >= 0 else -vector


# --- Main formula, height law and lobe direction
largest_error = 0.0
for height in (0.05, 0.2, 1 / np.sqrt(8), 0.5, 0.65):
    n = backbonds(height, 1.0)
    cos_a = n[0] @ n[1]
    b = brentq(lambda x: overlap(x, n[0], n[1]), 0.0, 1.0, xtol=1e-14)
    assert abs(b + cos_a / (1 - cos_a)) < 1e-10
    bonds = np.column_stack([np.full(3, np.sqrt(b)), np.sqrt(1 - b) * n])
    assert np.allclose(bonds @ bonds.T, np.eye(3), atol=1e-10)
    dangling = null_hybrid(bonds)
    error = abs(dangling[0]**2 - dangling_fraction(cos_a))
    largest_error = max(largest_error, error)
    assert error < 1e-9
    assert abs(dangling[0]**2 - 2 * height**2) < 1e-9
    assert dangling[3] > 0 and np.allclose(dangling[1:3], 0, atol=1e-9)

# --- Limits: tetrahedral directions taken from cube corners
corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1]]) / np.sqrt(3)
tetra_cos = corners[0] @ corners[1]
tetra_fraction = dangling_fraction(tetra_cos)
assert abs(tetra_fraction - 0.25) < 1e-12
planar = backbonds(0.0, 1.0)
planar_fraction = dangling_fraction(planar[0] @ planar[1])
assert abs(planar_fraction) < 1e-12
right_null = null_hybrid(np.column_stack([np.zeros(3), np.eye(3)]))
right_fraction = right_null[0]**2
assert abs(right_fraction - dangling_fraction(0.0)) < 1e-12
# Below 90 degrees no s fraction between 0 and 1 gives zero overlap
acute = backbonds(0.9, 1.0)
assert acute[0] @ acute[1] > 0
assert min(overlap(x, acute[0], acute[1])
           for x in np.linspace(0, 1, 101)) > 0

# --- Worked example (lengths in nm)
lattice = 0.543
displacement = 0.010
bulk_bond = lattice * np.sqrt(3) / 4
radius = lattice / np.sqrt(6)
bulk_height = bulk_bond / 3
assert abs(np.hypot(radius, bulk_height) - bulk_bond) < 1e-12
height = bulk_height - displacement
n = backbonds(height, radius)
cos_a = n[0] @ n[1]
angle = np.arccos(cos_a)
fraction = dangling_fraction(cos_a)
bond_fraction = -cos_a / (1 - cos_a)
slope = -3 * np.sin(angle) / (1 - cos_a)**2
step = 1e-5
numeric_slope = (dangling_fraction(np.cos(angle + step))
                 - dangling_fraction(np.cos(angle - step))) / (2 * step)
assert abs(slope - numeric_slope) < 1e-7

# --- Strain: three unequal angles, directions built from their cosines
spread_deg = 2.0
a12, a13, a23 = angle + np.radians([-spread_deg, 0.0, spread_deg])
c12, c13, c23 = np.cos([a12, a13, a23])
gram = np.array([[1, c12, c13], [c12, 1, c23], [c13, c23, 1]])
directions = np.linalg.cholesky(gram)
lam = np.sqrt([-c23 / (c12 * c13), -c13 / (c12 * c23), -c12 / (c13 * c23)])
raw = np.column_stack([np.ones(3), lam[:, None] * directions])
strained_bonds = raw / np.linalg.norm(raw, axis=1)[:, None]
assert np.allclose(strained_bonds @ strained_bonds.T, np.eye(3), atol=1e-10)
strained_fraction = 1 - np.sum(1 / (1 + lam**2))
assert abs(null_hybrid(strained_bonds)[0]**2 - strained_fraction) < 1e-10

# --- Thermal height vibration, harmonic
temperature = 300.0
mode_mev = 30.0
mass_u = 28.0855
quantum = mode_mev * 1e-3 * const.e
omega = quantum / const.hbar
mass = mass_u * const.atomic_mass
ratio = quantum / (const.k * temperature)
variance = (const.hbar / (2 * mass * omega) / np.tanh(ratio / 2)) * 1e18
levels = np.arange(400)
boltzmann = np.exp(-ratio * levels)
level_sum = np.sum((levels + 0.5) * boltzmann) / np.sum(boltzmann)
assert abs(level_sum * const.hbar / (mass * omega) * 1e18 / variance - 1) < 1e-9
sigma = np.sqrt(variance)
x_nodes, x_weights = np.polynomial.hermite.hermgauss(12)
samples = []
for x in x_nodes:
    moved = backbonds(height + np.sqrt(2) * sigma * x, radius)
    samples.append(dangling_fraction(moved[0] @ moved[1]))
thermal_mean = np.sum(x_weights * np.array(samples)) / np.sqrt(np.pi)
thermal_shift = 2 * variance / radius**2
thermal_spread = 4 * height * sigma / radius**2
assert abs(thermal_mean - fraction - thermal_shift) < 1e-10


# --- Hartree-Fock cluster Si(SiH3)3, neighbours and H atoms held fixed
si_h_bond = 0.148


def cluster_orbital(shift):
    """Central weight and its s share for the singly occupied orbital."""
    atoms = [("Si", (0.0, 0.0, 10 * (bulk_height - shift)))]
    for k in range(3):
        phi = 2 * np.pi * k / 3
        site = np.array([radius * np.cos(phi), radius * np.sin(phi), 0.0])
        atoms.append(("Si", tuple(10 * site)))
        bond_directions = [np.array([0.0, 0.0, -1.0])]
        for turn in (-np.pi / 3, np.pi / 3):
            bond_directions.append(np.array([
                np.sqrt(8) / 3 * np.cos(phi + turn),
                np.sqrt(8) / 3 * np.sin(phi + turn), 1 / 3]))
        for direction in bond_directions:
            atoms.append(("H", tuple(10 * (site + si_h_bond * direction))))
    mol = gto.M(atom=atoms, basis="6-31g*", spin=1, unit="Angstrom", verbose=0)
    field = scf.ROHF(mol)
    field.conv_tol = 1e-9
    field.max_cycle = 100
    field.kernel()
    assert field.converged
    metric = mol.intor("int1e_ovlp")
    occupied = field.mo_coeff[:, field.mo_occ > 0]
    single = field.mo_coeff[:, field.mo_occ == 1][:, 0]
    local = lo.vec_lowdin(iao.iao(mol, occupied), metric)
    weights = (local.T @ metric @ single)**2
    assert abs(weights.sum() - 1) < 1e-6
    labels = iao.reference_mol(mol).ao_labels(fmt=None)
    s_weight = sum(w for w, q in zip(weights, labels)
                   if q[0] == 0 and q[2][-1] == "s")
    p_weight = sum(w for w, q in zip(weights, labels)
                   if q[0] == 0 and q[2][-1] == "p")
    return s_weight + p_weight, s_weight / (s_weight + p_weight)


shifts = (0.0, displacement, 2 * displacement)
cluster = [cluster_orbital(shift) for shift in shifts]
# Flattening must lower the s share, and the orbital must sit on the centre
assert cluster[0][1] > cluster[1][1] > cluster[2][1]
assert min(item[0] for item in cluster) > 0.5

print(f"largest error of f(A) against null vector: {largest_error:.1e}")
print(f"tetrahedral angle: {np.degrees(np.arccos(tetra_cos)):.3f} deg")
print(f"dangling s fraction, tetrahedral: {tetra_fraction:.4f}")
print(f"dangling s fraction, planar: {abs(planar_fraction):.4f}")
print(f"dangling s fraction, 90 deg: {right_fraction:.4f}")
print(f"lattice constant (rough): {lattice:.3f} nm")
print(f"bulk bond length: {bulk_bond:.4f} nm")
print(f"neighbour distance from axis R: {radius:.4f} nm")
print(f"bulk height: {bulk_height:.4f} nm")
print(f"chosen inward displacement: {displacement:.3f} nm")
print(f"height h after displacement: {height:.4f} nm")
print(f"bond length after displacement: {np.hypot(height, radius):.4f} nm")
print(f"cos A: {cos_a:.4f}")
print(f"backbond angle A: {np.degrees(angle):.2f} deg")
print(f"s fraction of each bond hybrid: {bond_fraction:.4f}")
print(f"s fraction of dangling hybrid: {fraction:.4f}")
print(f"p fraction of dangling hybrid: {1 - fraction:.4f}")
print(f"slope df/dA: {np.radians(slope):.4f} per deg")
print(f"strain: angle spread +/- {spread_deg:.1f} deg")
print(f"strain: dangling s fraction: {strained_fraction:.4f}")
print(f"strain: change of s fraction: {strained_fraction - fraction:+.5f}")
print(f"vibration: temperature {temperature:.0f} K")
print(f"vibration: mode energy (rough) {mode_mev:.0f} meV")
print(f"vibration: silicon mass {mass_u:.3f} u")
print(f"vibration: rms height amplitude {sigma:.5f} nm")
print(f"vibration: mean shift of s fraction {thermal_shift:+.5f}")
print(f"vibration: first-order rms spread of s fraction {thermal_spread:.4f}")
print(f"cluster: fixed Si-H bond length {si_h_bond:.3f} nm")
for shift, (centre, share) in zip(shifts, cluster):
    m = backbonds(bulk_height - shift, radius)
    c = m[0] @ m[1]
    print(f"cluster, displacement {shift:.3f} nm: "
          f"A = {np.degrees(np.arccos(c)):.2f} deg")
    print(f"  hybrid-model s fraction: {dangling_fraction(c):.4f}")
    print(f"  ROHF s share on central atom: {share:.4f}")
    print(f"  ROHF minus hybrid model: {share - dangling_fraction(c):+.4f}")
    print(f"  ROHF orbital weight on central atom: {centre:.4f}")
print("success")
```

It prints:

```
largest error of f(A) against null vector: 1.8e-15
tetrahedral angle: 109.471 deg
dangling s fraction, tetrahedral: 0.2500
dangling s fraction, planar: 0.0000
dangling s fraction, 90 deg: 1.0000
lattice constant (rough): 0.543 nm
bulk bond length: 0.2351 nm
neighbour distance from axis R: 0.2217 nm
bulk height: 0.0784 nm
chosen inward displacement: 0.010 nm
height h after displacement: 0.0684 nm
bond length after displacement: 0.2320 nm
cos A: -0.3697
backbond angle A: 111.70 deg
s fraction of each bond hybrid: 0.2699
s fraction of dangling hybrid: 0.1903
p fraction of dangling hybrid: 0.8097
slope df/dA: -0.0259 per deg
strain: angle spread +/- 2.0 deg
strain: dangling s fraction: 0.1892
strain: change of s fraction: -0.00104
vibration: temperature 300 K
vibration: mode energy (rough) 30 meV
vibration: silicon mass 28.085 u
vibration: rms height amplitude 0.00689 nm
vibration: mean shift of s fraction +0.00193
vibration: first-order rms spread of s fraction 0.0383
cluster: fixed Si-H bond length 0.148 nm
cluster, displacement 0.000 nm: A = 109.47 deg
  hybrid-model s fraction: 0.2500
  ROHF s share on central atom: 0.1190
  ROHF minus hybrid model: -0.1310
  ROHF orbital weight on central atom: 0.9194
cluster, displacement 0.010 nm: A = 111.70 deg
  hybrid-model s fraction: 0.1903
  ROHF s share on central atom: 0.0950
  ROHF minus hybrid model: -0.0953
  ROHF orbital weight on central atom: 0.9197
cluster, displacement 0.020 nm: A = 113.75 deg
  hybrid-model s fraction: 0.1387
  ROHF s share on central atom: 0.0700
  ROHF minus hybrid model: -0.0687
  ROHF orbital weight on central atom: 0.9182
success
```
